# Easy axes of a cubic magnet with two anisotropy constants: a numerical check

```python
"""Easy axes of a cubic magnet with two anisotropy constants.

Energy density relative to [100]: E = K1*s + K2*p, where x, y, z are the
squared direction cosines (x+y+z = 1), s = xy+yz+zx and p = xyz.
Result under test: the global minimum is always <100>, <110> or <111>, with
  <100>: K1 > 0 and K2 > -9 K1
  <110>: K1 < 0 and K2 > -9 K1/4
  <111>: every other case away from the boundaries.
Energies in the worked example are in kJ/m^3 unless a label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

# ---------- symbolic energies and weighted-average identity ----------
x, y, z, k1, k2 = sp.symbols("x y z k1 k2", real=True)
a, b, c = sp.symbols("a b c", nonnegative=True)
pair_sum = x*y + y*z + z*x
triple = x*y*z
energy_sym = k1*pair_sum + k2*triple


def symbolic_energy(vector):
    norm2 = sum(v*v for v in vector)
    squares = [sp.Rational(v*v, norm2) for v in vector]
    return sp.expand(energy_sym.subs(dict(zip((x, y, z), squares))))


e100, e110, e111 = [symbolic_energy(v) for v in
                    ((1, 0, 0), (1, 1, 0), (1, 1, 1))]
w100 = 1 - 4*pair_sum + 9*triple
w110 = 4*(pair_sum - 9*triple)
w111 = 27*triple
assert sp.expand(w100 + w110 + w111 - 1) == 0
assert sp.expand(w100*e100 + w110*e110 + w111*e111 - energy_sym) == 0

# Non-negativity of the weights, using x+y+z = 1.
on_simplex = {z: 1 - x - y}
squares_form = x*(y-z)**2 + y*(z-x)**2 + z*(x-y)**2
schur_form = x*(x-y)*(x-z) + y*(y-x)*(y-z) + z*(z-x)*(z-y)
assert sp.expand((w110/4 - squares_form).subs(on_simplex)) == 0
assert sp.expand((w100 - schur_form).subs(on_simplex)) == 0
ordered = sp.expand(schur_form.subs({x: a+b+c, y: a+c, z: c},
                                    simultaneous=True))
assert all(coef > 0 for coef in sp.Poly(ordered, a, b, c).coeffs())

# ---------- direction grid: energies straight from the cosines ----------
angles = np.radians(np.linspace(0, 90, 181))
theta, phi = np.meshgrid(angles, angles, indexing="ij")
directions = np.stack([np.sin(theta)*np.cos(phi),
                       np.sin(theta)*np.sin(phi), np.cos(theta)], axis=-1)
sq = directions**2
S = sq[..., 0]*sq[..., 1] + sq[..., 1]*sq[..., 2] + sq[..., 2]*sq[..., 0]
P = sq[..., 0]*sq[..., 1]*sq[..., 2]
names = ["100", "110", "111"]
axes = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1]], dtype=float)
axes /= np.linalg.norm(axes, axis=1)[:, None]


def nearest_family(vector):
    descending = np.sort(np.abs(vector))[::-1]
    return names[int(np.argmax(axes @ descending))]


def grid_easy(K1, K2):
    energy = K1*S + K2*P
    return nearest_family(directions.reshape(-1, 3)[np.argmin(energy)])


def rule_easy(K1, K2):
    if K1 > 0 and K2 > -9*K1:
        return "100"
    if K1 < 0 and K2 > -9*K1/4:
        return "110"
    return "111"


# Sweep all ratios and signs; locate each change of family by bisection.
sweep = np.radians(np.arange(-177.5, 183, 5))
found = []
for left, right in zip(sweep[:-1], sweep[1:]):
    K1, K2 = np.cos(left), np.sin(left)
    family = grid_easy(K1, K2)
    assert family == rule_easy(K1, K2)
    assert grid_easy(-K1, -K2) == rule_easy(-K1, -K2)  # hard axis
    if family != grid_easy(np.cos(right), np.sin(right)):
        lo, hi = left, right
        for _ in range(25):
            mid = (lo + hi)/2
            if grid_easy(np.cos(mid), np.sin(mid)) == family:
                lo = mid
            else:
                hi = mid
        found.append((lo + hi)/2)
predicted = [np.arctan2(-9, 1), np.pi/2, np.arctan2(9/4, -1)]
assert len(found) == 3
# The grid misses [111] by about 0.2 degree, shifting boundaries by ~1e-5 rad.
assert np.allclose(found, predicted, atol=1e-4, rtol=0)

# Degenerate directions on the boundaries.
edge = np.zeros_like(P, dtype=bool)
edge[[0, -1], :] = True
edge[:, [0, -1]] = True
assert np.array_equal(P < 1e-20, edge)  # K1=0, K2>0: whole {100} planes
for K1, K2, allowed in ((1, -9, (0, 2)), (-1, 9/4, (1, 2))):
    energy = K1*S + K2*P
    low = np.sort(directions[energy < energy.min() + 1e-4], axis=1)[:, ::-1]
    overlaps = low @ axes.T
    assert np.all(overlaps[:, allowed].max(axis=1) > np.cos(np.radians(3)))
    assert all(np.any(overlaps[:, i] > np.cos(np.radians(3)))
               for i in allowed)


def three_energies(K1, K2):
    return [float(e.subs({k1: K1, k2: K2})) for e in (e100, e110, e111)]


print("Boundaries found by minimizing over directions")
print(f"100/111 boundary: K2/K1 = {np.tan(found[0]):.3f}")
print(f"100/110 boundary: K1/K2 = {abs(1/np.tan(found[1])):.3f}")
print(f"110/111 boundary: K2/K1 = {np.tan(found[2]):.3f}")
sector110 = np.degrees(found[2] - found[1])
sector100 = np.degrees(found[1] - found[0])
print(f"Angular width of 100 sector: {sector100:.2f} degrees")
print(f"Angular width of 110 sector: {sector110:.2f} degrees")
print(f"Angular width of 111 sector: {360-sector100-sector110:.2f} degrees")

# ---------- worked cases ----------
K_iron = 50.0
cases = [("Rough iron", K_iron, -10.0), ("Rough iron", K_iron, 10.0),
         ("Model", -50.0, 100.0), ("Model", -50.0, 125.0)]
for label, K1, K2 in cases:
    values = three_energies(K1, K2)
    easy = names[int(np.argmin(values))]
    hard = names[int(np.argmax(values))]
    assert easy == grid_easy(K1, K2)
    assert hard == grid_easy(-K1, -K2)
    print(f"{label}: K1 = {K1:.0f}, K2 = {K2:.0f} kJ/m^3")
    print("  E100, E110, E111 = "
          + ", ".join(f"{v:.3f}" for v in values) + " kJ/m^3")
    print(f"  easy <{easy}>, hard <{hard}>")
iron_switch = float(sp.solve(sp.Eq(e100, e111), k2)[0].subs(k1, K_iron))
model_switch = float(sp.solve(sp.Eq(e110, e111), k2)[0].subs(k1, -50))
assert grid_easy(K_iron, 1.01*iron_switch) == "111"
assert grid_easy(K_iron, 0.99*iron_switch) == "100"
assert grid_easy(-50, 1.01*model_switch) == "110"
assert grid_easy(-50, 0.99*model_switch) == "111"
print(f"Iron K1: 100/111 switch at K2 = {iron_switch:.1f} kJ/m^3")
print(f"Model K1: 110/111 switch at K2 = {model_switch:.1f} kJ/m^3")

# ---------- neglected effects for a small iron sphere ----------
diameter = 20e-9       # m
temperature = 300.0    # K
attempt_time = 1e-9    # s, rough
volume = np.pi*diameter**3/6
third = np.linspace(0, 1/3, 2001)
equal = (1 - third)/2
line = np.linspace(0, 1, 2001)
for K2 in (-10.0, 10.0):
    # Every path out of the [100] region crosses a surface of equal squares.
    crossing = K_iron*(equal**2 + 2*equal*third) + K2*equal**2*third
    path = K_iron*line*(1-line)
    assert abs(crossing.min() - path.max()) < 1e-10
    assert abs(path.max() - three_energies(K_iron, K2)[1]) < 1e-10
barrier = path.max()*1e3*volume
barrier_ratio = barrier/(const.k*temperature)
print(f"Iron sphere: diameter {diameter*1e9:.0f} nm, T = {temperature:.0f} K")
print(f"Barrier density between 100 axes: {path.max():.2f} kJ/m^3")
print(f"Barrier: {barrier/const.e:.3f} eV = {barrier_ratio:.2f} kT")
print(f"Rough attempt time: {attempt_time*1e9:.0f} ns")
print(f"Rough dwell time: {attempt_time*np.exp(barrier_ratio)*1e3:.2f} ms")

# Shape: spheroid elongated along [111].
aspect = 1.10
magnetization = 1.7e6  # A/m, rough


def demagnetizing_factor(axis_squared):
    return quad(lambda t: aspect/2/((axis_squared+t)*(1+t)
                                    * np.sqrt(aspect**2+t)), 0, np.inf)[0]


n_long = demagnetizing_factor(aspect**2)
n_short = demagnetizing_factor(1.0)
root = np.sqrt(aspect**2 - 1)
closed_long = (aspect*np.arccosh(aspect)/root - 1)/root**2
assert abs(n_long + 2*n_short - 1) < 1e-7
assert abs(n_long - closed_long) < 1e-7
shape = 0.5*const.mu_0*magnetization**2*(n_short-n_long)/1e3
shape_gain = shape*(1 - (axes[0] @ axes[2])**2)
total = K_iron*S - 10*P - shape*(directions @ axes[2])**2
best = directions.reshape(-1, 3)[np.argmin(total)]
tilt = np.degrees(np.arccos(np.clip(best @ axes[2], -1, 1)))
assert tilt < 0.5  # limited by the direction grid
print(f"Rough iron magnetization: {magnetization/1e6:.1f} MA/m")
print(f"Elongation along [111]: {100*(aspect-1):.0f} percent")
print(f"Demagnetizing factor difference: {n_short-n_long:.4f}")
print(f"Shape anisotropy constant: {shape:.1f} kJ/m^3")
print(f"Shape advantage of [111] over [100]: {shape_gain:.1f} kJ/m^3")
print(f"Preferred axis with this shape: <{nearest_family(best)}>")

# Stress scale, using a rough magnetostriction coefficient.
magnetostriction, stress = 2e-5, 100e6
stress_energy = 1.5*magnetostriction*stress/1e3
print(f"Rough magnetostriction along 100: {magnetostriction:.0e}")
print(f"Stress energy at {stress/1e6:.0f} MPa: {stress_energy:.1f} kJ/m^3")

# Surface energy Ks*(n.m)^2 averages to a constant over a perfect sphere.
nodes, weights = np.polynomial.legendre.leggauss(8)
turn = np.arange(16)*2*np.pi/16
radius = np.sqrt(1-nodes**2)
normals = np.stack([radius[:, None]*np.cos(turn),
                    radius[:, None]*np.sin(turn),
                    np.repeat(nodes[:, None], 16, axis=1)], axis=-1)
averages = [np.sum(weights[:, None]*(normals @ m)**2)/(2*16) for m in axes]
assert np.ptp(averages) < 1e-12
surface_constant = 1e-3  # J/m^2, rough
surface_scale = surface_constant*6/diameter/1e3
print(f"Rough surface constant: {surface_constant*1e3:.0f} mJ/m^2")
print(f"Uncancelled surface scale: {surface_scale:.0f} kJ/m^3")
print(f"Sphere anisotropy from surface: {surface_scale*np.ptp(averages):.1f}"
      " kJ/m^3")

# Next bulk term K3*s^2: strength at which <100> loses, for K2 = -10.
values = three_energies(K_iron, -10)
k3_limits = [-values[1]/(1/4)**2, -values[2]/(1/3)**2]
k3_switch = max(k3_limits)
for factor, expected in ((0.99, "100"), (1.01, "111")):
    energy = K_iron*S - 10*P + factor*k3_switch*S**2
    winner = directions.reshape(-1, 3)[np.argmin(energy)]
    assert nearest_family(winner) == expected
print(f"K3 that displaces <100> (K2 = -10): {k3_switch:.1f} kJ/m^3")
print("all tests passed")
```

It prints:

```
Boundaries found by minimizing over directions
100/111 boundary: K2/K1 = -9.001
100/110 boundary: K1/K2 = 0.000
110/111 boundary: K2/K1 = -2.250
Angular width of 100 sector: 173.66 degrees
Angular width of 110 sector: 23.96 degrees
Angular width of 111 sector: 162.38 degrees
Rough iron: K1 = 50, K2 = -10 kJ/m^3
  E100, E110, E111 = 0.000, 12.500, 16.296 kJ/m^3
  easy <100>, hard <111>
Rough iron: K1 = 50, K2 = 10 kJ/m^3
  E100, E110, E111 = 0.000, 12.500, 17.037 kJ/m^3
  easy <100>, hard <111>
Model: K1 = -50, K2 = 100 kJ/m^3
  E100, E110, E111 = 0.000, -12.500, -12.963 kJ/m^3
  easy <111>, hard <100>
Model: K1 = -50, K2 = 125 kJ/m^3
  E100, E110, E111 = 0.000, -12.500, -12.037 kJ/m^3
  easy <110>, hard <100>
Iron K1: 100/111 switch at K2 = -450.0 kJ/m^3
Model K1: 110/111 switch at K2 = 112.5 kJ/m^3
Iron sphere: diameter 20 nm, T = 300 K
Barrier density between 100 axes: 12.50 kJ/m^3
Barrier: 0.327 eV = 12.64 kT
Rough attempt time: 1 ns
Rough dwell time: 0.31 ms
Rough iron magnetization: 1.7 MA/m
Elongation along [111]: 10 percent
Demagnetizing factor difference: 0.0376
Shape anisotropy constant: 68.2 kJ/m^3
Shape advantage of [111] over [100]: 45.5 kJ/m^3
Preferred axis with this shape: <111>
Rough magnetostriction along 100: 2e-05
Stress energy at 100 MPa: 3.0 kJ/m^3
Rough surface constant: 1 mJ/m^2
Uncancelled surface scale: 300 kJ/m^3
Sphere anisotropy from surface: 0.0 kJ/m^3
K3 that displaces <100> (K2 = -10): -146.7 kJ/m^3
all tests passed
```
